Why a fixed carbon energy gives no absolute oxide energy scale

To calculate the barrier between the Fermi level of a gate metal and the valence band of its oxide, one can measure an oxide core level and subtract the known distance from that core level to the valence-band edge. The distance is an energy difference within the oxide. The core-level energy needs a zero, and an error in that zero enters the barrier at full size. The practical decision is whether the zero may be set by the carbon contamination on the surface.

**The belief and its appeal**

The belief runs as follows. Samples exposed to air carry a thin layer of adventitious carbon with a C 1s line. Give this line a fixed binding energy E_0, say 285.0 eV, shift the spectrum rigidly until the line lies there, and all other lines stand on an absolute scale, counted from the Fermi level.

The procedure has a real merit. Suppose the whole sample floats at an electrostatic potential V_f, so that every apparent binding energy rises by eV_f. With E_O and E_C the oxide and carbon energies before the float, the carbon-referenced oxide energy is

E_ref = E_0 + (E_O + eV_f) − (E_C + eV_f) = E_0 + E_O − E_C.

The float has cancelled. Removing an unknown common shift is not the same as finding the Fermi level, however. That would require E_C itself to equal E_0 on every sample.

**What the spectrometer measures**

Let a grounded metal substrate carry a thin oxide and physisorbed carbon. Metal and spectrometer share one Fermi level. Binding energies are positive and are counted from it:

E_B = hν − E_k − φ_sp,

where hν is the photon energy, E_k the kinetic energy at the analyser and φ_sp the spectrometer work function.

Let φ be the work function of the finished surface, carbon included: the height of the vacuum level just outside the sample above the Fermi level. Let I_C be the C 1s ionization energy counted from that local vacuum level. The electron leaves with local kinetic energy hν − I_C. On the way to the analyser its total energy is conserved, while the vacuum level changes from φ to φ_sp. Hence

E_k + φ_sp = (hν − I_C) + φ.

Inserting this into the definition of E_B gives

E_C = hν − (hν − I_C + φ) = I_C − φ.

The spectrometer work function has cancelled; that of the sample has not.

Vacuum-level alignment is the assumption that I_C stays constant from sample to sample. Its physical basis is simple. Place a neutral molecule where an electron's potential energy has been raised by u, nearly uniformly over the molecule. The neutral molecule's energy is unchanged to first order, but the ion left after photoemission has charge +e and its energy changes by −u. The ionization energy counted from a distant vacuum therefore falls by u. The local vacuum level has risen by u, so the ionization energy counted from it is unchanged.

A core-hole calculation on LiH tests this. It serves as a simple molecule, not as a model of carbon. A dipole disk of radius 12 nm, with a full potential-energy step of 1 eV, lies 0.6 nm below the molecule. Its solid angle gives u = 0.475 eV. At the Hartree–Fock level in the 6-31G basis, the Li 1s ionization energy falls from 65.956 to 65.481 eV, a shift of −0.475 eV as predicted. This level omits correlation and relativity, and the 6-31G basis is too rigid for a core hole: a more flexible basis lowers the ionization energy by more than 2 eV but leaves the shift unchanged. The shift is therefore the relevant result, not the ionization energy.

**The error of the forced scale**

Moving the carbon line from E_C to E_0 adds E_0 − E_C to every binding energy. For the oxide,

E_ref = E_O + E_0 − E_C = E_O + E_0 − (I_C − φ).

The error relative to the Fermi scale is therefore

δ(φ) = E_ref − E_O = E_0 − I_C + φ, dδ/dφ = 1.

With E_0 and I_C fixed, each rise of 0.1 eV in work function adds 0.1 eV to the error. The forced scale coincides with the Fermi scale if φ = I_C − E_0. In a series of samples with equal φ and I_C, δ is a common offset: comparisons within the series survive, while absolute barriers are wrong by δ.

This does not mean that E_ref itself follows every change of φ, because E_O may change too. Divide the work function into its parts. Let φ_M be the work function of the bare metal, Δ_i the step at the metal/oxide interface, and Δ_s the step between oxide and carbon. Steps are rises of electron potential energy going outwards. Without net charge in or on the oxide, and with negligible field in the vacuum outside, Gauss's law makes the oxide field-free. The steps then add:

φ = φ_M + Δ_i + Δ_s.

Let I_O be the oxide core energy counted from the vacuum level that would lie outside the oxide if Δ_s were zero. That level is φ_M + Δ_i above the Fermi level, so

E_O = I_O − φ_M − Δ_i.

Substituting both expressions into E_ref gives

E_ref = (I_O − φ_M − Δ_i) + E_0 − I_C + (φ_M + Δ_i + Δ_s)
      = E_0 + I_O − I_C + Δ_s.

The metal work function and the interface step have disappeared. In this model carbon referencing compares two levels that both follow the electrostatic potential above the metal. It is blind to a real movement of the oxide against the Fermi level, yet it responds to a dipole between oxide and carbon even when the oxide has not moved.

**Two surfaces with the same work function**

Take round parameters in the rough regime of a 3 nm HfO₂ film on a metal gate: E_0 = 285.0 eV, I_C = 290.0 eV and I_O = 22.0 eV. The forced scale is then correct at φ = 5.00 eV. The sample energies below were read from simulated lines and secondary-electron cutoffs, with the potential obtained from Poisson's equation.

The reference sample has φ_M = 4.50 eV and no steps. Its carbon line lies at 290.0 − 4.50 = 285.50 eV and its oxide line at 22.0 − 4.50 = 17.50 eV. Forcing carbon to 285.0 eV moves the oxide to 17.00 eV, an error of −0.50 eV.

Now change the metal to φ_M = 5.30 eV with Δ_i = −0.20 eV, holding I_O, I_C and Δ_s fixed. The work function becomes 5.10 eV. The oxide line moves to

E_O = 22.0 − 5.30 + 0.20 = 16.90 eV.

This is a real shift of −0.60 eV against the Fermi level, and the hole barrier falls by the same amount. The carbon line also moves by −0.60 eV, to 284.90 eV. After referencing, the oxide is again at 17.00 eV. An analyst who trusts the forced scale concludes that the new metal left the barrier unchanged.

Return to the first metal and instead set Δ_s = 0.60 eV. The work function is again 5.10 eV, but the oxide line stays at 17.50 eV. The carbon line still moves to 284.90 eV, and the referenced oxide energy becomes

E_ref = 17.50 + 285.0 − 284.90 = 17.60 eV.

Compared with the reference sample, the forced scale reports a shift of +0.60 eV where there is none. It could be mistaken for a chemical shift.

Both altered samples have δ = +0.10 eV. At fixed I_C the work function thus fixes the error of the scale, while the apparent change of the oxide line depends on where the work function changed. A dipole on the outer side of the carbon would instead change φ and I_C together and leave the error as it was.

**Charge inside the stack**

The cancellation of a common float does not extend to a field across the film. Put a positive sheet of number density N on the oxide surface, with its image charge in the metal. For oxide thickness d and static relative permittivity κ, Gauss's law gives the field F and the surface potential V_s:

F = eN/(ε₀κ), V_s = Fd = eNd/(ε₀κ).

Carbon lies outside the whole potential drop. Its electron potential energy falls by eV_s, so φ falls and E_C rises by eV_s. An oxide atom at depth z below the oxide surface feels the fraction 1 − z/d of the drop. If photoelectrons are attenuated as exp(−z/L), the mean emission depth is

⟨z⟩ = ∫₀ᵈ z exp(−z/L) dz / ∫₀ᵈ exp(−z/L) dz.

The numerator is L² − L(L + d)exp(−d/L) and the denominator is L[1 − exp(−d/L)]. Dividing gives

⟨z⟩ = L − d/[exp(d/L) − 1].

When the potential drop is small compared with the line width, the peak follows the mean shift. The oxide energy then rises by eV_s(1 − ⟨z⟩/d), and the referenced energy changes by

ΔE_ref = eV_s(1 − ⟨z⟩/d) − eV_s = −eV_s⟨z⟩/d.

This remainder is the deviation from the referenced energy of the uncharged sample; the error δ against the Fermi scale changes by the full −eV_s, as φ does. For a film much thinner than L, ⟨z⟩ tends to d/2 and the remainder to −eV_s/2. For a film much thicker than L, ⟨z⟩ tends to L and the remainder is −eFL.

With N = 5 × 10¹² cm⁻², κ = 20, d = 3.0 nm and L = 2.0 nm, the field is 0.452 MV/cm, V_s = 0.136 V and ⟨z⟩ = 1.138 nm. The remainder is

ΔE_ref = −0.136 eV × 1.138/3.0 ≈ −0.05 eV.

The referenced line accordingly lies at 16.95 eV instead of 17.00 eV.

**What a measured work function can repair**

The formula suggests a cure: place C 1s at I_C − φ instead of E_0. The oxide energy becomes

E_corr = E_ref − (E_0 − I_C + φ).

The work function can be found from the secondary cutoff, where electrons leave with zero local kinetic energy. Their kinetic energy at the analyser is φ − φ_sp, after subtraction of any bias used to make them visible.

For the two altered samples this returns 16.90 and 17.50 eV, the correct values. But if line and cutoff are measured in the same electrical state, the cure adds no information, even when I_C is exactly right. The apparent work function obeys φ_app = I_C − E_C,app, where E_C,app is the apparent carbon energy. Inserting it gives

E_corr = (E_O,app + E_0 − E_C,app) − (E_0 − E_C,app) = E_O,app.

The result is the raw oxide energy again. Any error in the assumed I_C would be added to it. Float the reference sample at 0.80 V: carbon appears at 286.30 eV, the oxide at 18.30 eV and the work function at 3.70 eV. Correction with this apparent value gives 17.00 + 1.30 = 18.30 eV, wrong by the full float. With the independently known 4.50 eV it gives 17.00 + 0.50 = 17.50 eV, which is correct.

Carbon can therefore remove a float if φ is known from a state without the float and the surface has not changed in between. If the substrate is grounded, its Fermi level supplies the zero directly and carbon is not needed.

**How constant is the carbon ionization energy?**

The hole left in the carbon layer is screened by the material beneath it, so I_C depends on the substrate even where the electrostatic argument above holds. Its constancy is therefore only approximate. A classical estimate places a charge +e at height a above an oxide of fast, electronic permittivity ε and thickness d on metal. Let x be the height above the oxide surface. The potential of the charge is a sum of components with transverse wave number k. Below the charge each component varies as exp[k(x − a)], and its reflection as −R exp[−k(x + a)]. In the oxide the potential is B sinh[k(x + d)], which vanishes at the metal. Continuity of potential and of electric displacement at x = 0 requires

(1 − R)exp(−ka) = B sinh(kd),
(1 + R)exp(−ka) = εB cosh(kd).

Dividing the second by the first and solving for R gives

R = [ε coth(kd) − 1]/[ε coth(kd) + 1].

With β = (ε − 1)/(ε + 1) and q = exp(−2kd), this becomes

R = (β + q)/(1 + βq) = β + (1 − β²) Σ_{n≥1} (−β)ⁿ⁻¹ qⁿ.

The interaction with an induced potential carries a factor 1/2:

W = −(e²/8πε₀) ∫₀^∞ R exp(−2ka) dk
  = −(e²/16πε₀)[β/a + (1 − β²) Σ_{n≥1} (−β)ⁿ⁻¹/(a + nd)].

For a = 0.5 nm and ε = 4, W is −0.720 eV on bare metal, −0.483 eV on the 3 nm film and −0.432 eV on thick oxide. A more negative W stabilizes the ion and lowers I_C. An I_C calibrated on bare metal would thus be about 0.24 eV too small for the film, and E_corr too low by the same amount. This estimate ignores polarization of the carbon layer itself and is sensitive to a. The oxide core hole is also screened by the metal and affected by the oxide surface, by an amount that depends on its depth; holding I_O fixed leaves this out. In the same classical picture this amount varies by a few tenths of an eV between points 0.3 nm from either face of the 3 nm film, so it is not small beside the charge effects found above.

**The model beside a real gate stack**

The thickness, permittivity and core energy are rough typical values for HfO₂; I_C and E_0 are rounded. The field of the charged sample is about 0.11 of a rough breakdown field of 4 MV/cm. Real films can hold trapped charge, and at fixed depth profile the 0.05 eV remainder grows in proportion to its density as long as the potential drop stays small compared with the line width. Carbon that bonds to the oxide or exchanges charge with the substrate breaks the alignment assumption. If its line were pinned to the Fermi level, E_C would not follow φ, and the belief would hold provided the pinned energy equalled E_0. A semiconductor substrate adds band bending and possible photovoltage, which the metal model leaves out.

The model also assumes that the photoemission current is replaced without an appreciable voltage. Tunnelling at low bias gives an estimate. For barrier height Φ_b and effective mass m*, let k₀ = √(2m*Φ_b)/ħ. An electron with transverse wave number k decays in the barrier at the rate K = √(k² + k₀²). Taking the transmission as exp(−2Kd), and extending the integral to infinity because large k contributes very little, the conductance per area is

G = (2e²/h)(1/2π) ∫₀^∞ k exp(−2Kd) dk.

Since k dk = K dK, integration by parts from K = k₀ gives, with x_t = 2k₀d,

G = (e²/πh) exp(−x_t)(x_t + 1)/(4d²).

For Φ_b = 2.0 eV and m* = 0.2 electron masses, G is about 2.5 S/cm². A rough photoemission current of 10⁻⁷ A/cm² then needs about 4 × 10⁻⁸ V. The exponent x_t is proportional to the thickness and to √(m*Φ_b), so a higher barrier or a heavier mass can raise this voltage by orders of magnitude. A barrier of 2.0 eV suits at best the low-work-function metal; for the 5.3 eV metal it may approach 3 eV, where the same formula gives about 0.04 S/cm² and 3 × 10⁻⁶ V. The form exp(−2Kd) also drops a matching prefactor of a few, so these values are orders of magnitude only. The estimate also assumes that the empty states can be reached at the Fermi level. It supports grounding of an ideal 3 nm film with these parameters; it does not show that deep traps are neutral.

For the barrier calculation, the zero should therefore come from the grounded metal's Fermi level. A correct zero does not remove the depth-dependent screening of the oxide core hole, which is left out here. If the oxide is charged or carries a field, the line also averages over the potential drop. In the charged sample its binding energy is 0.08 eV higher than the value at the metal interface, and the hole barrier there would be overestimated by that amount. If carbon must be used, φ has to be known independently of any float, and I_C for the same kind of stack. The numerical output lists the energies of all five samples.

Numbers as computed

```
MODEL INPUTS (round; rough HfO2-on-metal regime)
assigned C 1s E_0 = 285.0 eV
vacuum-referenced C 1s I_C = 290.0 eV
vacuum-referenced oxide core I_O = 22.0 eV
photon energy = 1487.0 eV
spectrometer work function = 4.2 eV
oxide thickness = 3.0 nm; attenuation length = 2.0 nm
static relative permittivity = 20.0
phi for zero scale error = 5.00 eV
SAMPLE reference: metal phi = 4.50 eV
 steps: interface 0.00, surface 0.00 eV
 cutoff phi = 4.50 eV; C 1s = 285.50 eV
 oxide raw = 17.50 eV; C-referenced = 17.00 eV
 scale shift = -0.50 eV; corrected = 17.50 eV
SAMPLE new metal: metal phi = 5.30 eV
 steps: interface -0.20, surface 0.00 eV
 cutoff phi = 5.10 eV; C 1s = 284.90 eV
 oxide raw = 16.90 eV; C-referenced = 17.00 eV
 scale shift = +0.10 eV; corrected = 16.90 eV
SAMPLE new dipole: metal phi = 4.50 eV
 steps: interface 0.00, surface 0.60 eV
 cutoff phi = 5.10 eV; C 1s = 284.90 eV
 oxide raw = 17.50 eV; C-referenced = 17.60 eV
 scale shift = +0.10 eV; corrected = 17.50 eV
SAMPLE charged: metal phi = 4.50 eV
 steps: interface 0.00, surface 0.00 eV
 cutoff phi = 4.36 eV; C 1s = 285.64 eV
 oxide raw = 17.58 eV; C-referenced = 16.95 eV
 scale shift = -0.64 eV; corrected = 17.59 eV
SAMPLE floating: metal phi = 4.50 eV
 steps: interface 0.00, surface 0.00 eV
 cutoff phi = 3.70 eV; C 1s = 286.30 eV
 oxide raw = 18.30 eV; C-referenced = 17.00 eV
 scale shift = -1.30 eV; corrected = 18.30 eV
float potential = 0.80 V
floating oxide, independent phi = 17.50 eV
surface charge density = 5.0e+12 cm^-2
charge voltage = 0.136 V; mean depth = 1.138 nm
charge error left in E_ref = -0.051 eV
oxide field = 0.452 MV/cm; rough breakdown = 4.0 MV/cm
field / breakdown = 0.113
LiH TEST (HF/6-31G, Li 1s core hole)
free core ionization = 65.956 eV
above dipole layer = 65.481 eV
shift: computed -0.4750, predicted -0.4750 eV
hole height = 0.5 nm; fast permittivity = 4.0
image energy, bare metal = -0.720 eV
image energy, oxide film = -0.483 eV
image energy, thick oxide = -0.432 eV
I_C change, metal to film = 0.237 eV
I_C change, film to thick oxide = 0.051 eV
tunnel barrier = 2.0 eV; mass ratio = 0.2
photoemission current = 1.0e-07 A/cm^2
tunnel conductance = 2.52e+00 S/cm^2
replenishing voltage = 3.96e-08 V
```
